**Force-constant shift of a neutral diatomic in a cubic cell**

For bond length $R$, dipole $p(R)$ and cell volume $V$, the shift at fixed $R$ is, to leading order in $1/V$, $-(4\pi/3V)(p'^2+pp'')$. Between the isolated and periodic minima it is, to the same order, $-(4\pi/3V)[p'^2+pp''-(g/k)pp']$, where $k$ and $g$ are the second and third derivatives of the isolated energy at its minimum. The program compares both formulas with self-consistent RHF/6-31G* calculations of LiF (with spherical d functions) that use the full periodic Hartree interaction and keep exchange within one molecule. At $L=20$ angstrom, with the bond in a direction that removes the $l=4$ term, it asserts agreement within 1 percent for the fixed shift and 2 percent for the relaxed shift and the bond lengthening. It also asserts the expansion of the image potential, the polarization correction to the dipole energy and the near-$L^{-5}$ decay of the orientation dependence. The output shows that the anharmonic term dominates for LiF: at 10 angstrom the formulas give $-0.054$ eV/angstrom² at fixed length and about $-0.43$ eV/angstrom² between minima.

## Numerical verification

```python
"""Cubic-cell shift of the force constant of a neutral diatomic (atomic units).

Leading-order result under test, for bond length R, dipole p(R), cell volume V = L^3,
k = E'' and g = E''' at the isolated minimum, primes = d/dR:
  at fixed R:        dk = -(4 pi/3V) (p'^2 + p p'')
  at relaxed minima: dk = -(4 pi/3V) (p'^2 + p p'' - (g/k) p p')
Reference: LiF, RHF/6-31G* (spherical d functions), solved self-consistently with the complete
periodic Hartree interaction (zero mean field), exchange within one molecule.
"""
import math
import numpy as np
from scipy import constants, special
from scipy.linalg import eigh
from pyscf import gto, scf, df, lib
from pyscf.gto import ft_ao

BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
K_UNIT = HARTREE / BOHR**2                 # force constant, eV/angstrom^2
TO_N_PER_M = constants.e * 1e20            # from eV/angstrom^2
STEP = 0.06                                # bond-length step, bohr
OFFSETS = STEP * np.arange(-2, 3)


# ---------- image potential of a unit point charge, unit cubic cell ----------
def image_potential(r):
    eta = math.sqrt(math.pi)
    n = np.arange(-5, 6)
    sites = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    sites = sites[np.any(sites != 0, axis=1)]
    dist = np.linalg.norm(sites - r, axis=1)
    G = 2 * np.pi * sites
    G2 = np.sum(G**2, axis=1)
    total = np.sum(special.erfc(eta * dist) / dist)
    total += 4 * np.pi * np.sum(np.exp(-G2 / (4 * eta**2)) / G2 * np.cos(G @ r))
    s = np.linalg.norm(r)
    home = special.erf(eta * s) / s if s > 0 else 2 * eta / math.sqrt(np.pi)
    return total - home - np.pi / eta**2


radius = 0.05
psi_0 = image_potential(np.zeros(3))
psi_edge = image_potential(radius * np.array([0.0, 0.0, 1.0]))
psi_diag = image_potential(radius * np.ones(3) / math.sqrt(3))
# this weighted mean of two directions removes the l = 4 cubic harmonic
quadratic = ((2 * psi_edge + 3 * psi_diag) / 5 - psi_0) / radius**2
assert abs(quadratic / (2 * np.pi / 3) - 1) < 1e-4
quartic = (psi_edge - psi_diag) / (radius**4 * 2 / 3)
n = np.arange(-30, 31)
sites = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
dist2 = np.sum(sites**2, axis=1)
keep = (dist2 > 0) & (dist2 <= 900)
dist = np.sqrt(dist2[keep])
legendre_sum = np.sum(special.eval_legendre(4, sites[keep, 2] / dist) / dist**5)
assert abs(quartic * 0.4 / legendre_sum - 1) < 5e-3


# ---------- molecule and self-consistent field ----------
def make_molecule(R):
    mol = gto.M(atom=[["Li", (0, 0, 0)], ["F", (0, 0, R)]], unit="Bohr",
                basis="6-31g*", verbose=0)
    return dict(mol=mol, S=mol.intor("int1e_ovlp"),
                h=mol.intor("int1e_kin") + mol.intor("int1e_nuc"),
                z=mol.intor("int1e_r")[2],
                eri=mol.intor("int2e", aosym="s4"),
                dm=scf.hf.init_guess_by_minao(mol))


def solve(m, images=None, field=0.0):
    """RHF energy and density matrix; field is a uniform field along the bond."""
    mol, S = m["mol"], m["S"]
    nao, nocc = S.shape[0], mol.nelectron // 2
    il, jl = np.tril_indices(nao)
    pair_weight = np.where(il == jl, 1.0, 2.0)
    h = m["h"] + field * m["z"]
    nuclear = mol.energy_nuc()
    nuclear -= field * np.dot(mol.atom_charges(), mol.atom_coords()[:, 2])
    if images is not None:
        kernel, nuclear_potential, nuclear_images = images
        h = h + lib.unpack_tril(nuclear_potential)
        nuclear += nuclear_images
    dm = np.array(m["dm"])
    diis = lib.diis.DIIS()
    diis.space = 8
    for _ in range(80):
        J, K = scf.hf.dot_eri_dm(m["eri"], dm, hermi=1)
        if images is not None:
            J = J + lib.unpack_tril(kernel @ (dm[il, jl] * pair_weight))
        F = h + J - 0.5 * K
        energy = nuclear + 0.5 * np.sum(dm * (h + F))
        error = F @ dm @ S
        error = error - error.T
        if np.max(np.abs(error)) < 1e-9:
            return energy, dm
        F = diis.update(F, error.ravel())
        C = eigh(F, S)[1][:, :nocc]
        dm = 2 * C @ C.T
    raise RuntimeError("self-consistent field did not converge")


def dipole(m, dm):
    mol = m["mol"]
    return (np.dot(mol.atom_charges(), mol.atom_coords()[:, 2])
            - np.sum(dm * m["z"]))


def image_interaction(m, L, direction):
    """Periodic minus isolated Coulomb interaction, as matrices.

    direction: bond direction in the frame of the cube.  The constant part of
    the kernel is left out throughout, since the molecule is neutral.
    With eta = 7/L the short-range sum over images is negligible.
    """
    mol = m["mol"]
    eta = 7.0 / L
    n = np.arange(-12, 13)
    ints = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    a, b, c = ints.T
    half = (a > 0) | ((a == 0) & ((b > 0) | ((b == 0) & (c > 0))))
    G = 2 * np.pi / L * ints[half]
    G2 = np.sum(G**2, axis=1)
    inside = G2 < 100 * eta**2
    G, G2 = G[inside], G2[inside]
    root_w = np.sqrt(8 * np.pi / L**3 * np.exp(-G2 / (4 * eta**2)) / G2)
    e1 = np.cross(direction, [1.0, 0.0, 0.0])
    e1 /= np.linalg.norm(e1)
    frame = np.array([e1, np.cross(direction, e1), direction])
    G = np.ascontiguousarray(G @ frame.T)   # bond stays along z
    il, jl = np.tril_indices(m["S"].shape[0])
    pairs = ft_ao.ft_aopair(mol, G)[:, il, jl] * root_w[:, None]
    pairs = np.vstack([pairs.real, pairs.imag])
    Z, pos = mol.atom_charges().astype(float), mol.atom_coords()
    nuc = (np.exp(-1j * G @ pos.T) @ Z) * root_w
    nuc = np.concatenate([nuc.real, nuc.imag])
    with mol.with_range_coulomb(eta):
        home_ee = mol.intor("int2e", aosym="s4")
    smeared = gto.fakemol_for_charges(pos, expnt=eta**2)
    home_en = df.incore.aux_e2(mol, smeared, intor="int3c2e", aosym="s1") @ Z
    bond = np.linalg.norm(pos[1] - pos[0])
    home_nn = (np.sum(Z**2) * 2 * eta / math.sqrt(np.pi)
               + 2 * Z[0] * Z[1] * special.erf(eta * bond) / bond)
    return (pairs.T @ pairs - home_ee,
            -(pairs.T @ nuc) + home_en[il, jl],
            0.5 * (nuc @ nuc - home_nn))


# ---------- derivatives from five bond lengths ----------
def derivatives(values):
    """Value and first four derivatives at the central bond length."""
    values = np.asarray(values)
    base = values[2]
    coef = np.linalg.solve(np.vander(np.arange(-2.0, 3.0), increasing=True),
                           values - base)
    d = np.array([coef[i] * math.factorial(i) / STEP**i for i in range(5)])
    d[0] += base
    return d


def minimum(d):
    """Displacement of the minimum and the curvature there."""
    x = 0.0
    for _ in range(30):
        slope = d[1] + d[2] * x + d[3] * x**2 / 2 + d[4] * x**3 / 6
        curvature = d[2] + d[3] * x + d[4] * x**2 / 2
        x -= slope / curvature
    return x, d[2] + d[3] * x + d[4] * x**2 / 2


R0 = 1.57 / BOHR                            # starting guess only
for _ in range(2):
    isolated = [make_molecule(R0 + x) for x in OFFSETS]
    energies = []
    for m in isolated:
        e, m["dm"] = solve(m)
        energies.append(e)
    E = derivatives(energies)
    x_iso, k_iso = minimum(E)
    previous_R0, R0 = R0, R0 + x_iso
R0 = previous_R0                            # centre of the final five points
assert abs(x_iso) < 1e-3
p, dp, ddp = derivatives([dipole(m, m["dm"]) for m in isolated])[:3]
k, g = E[2], E[3]
centre = isolated[2]
small_field = 1e-3
alpha = (dipole(centre, solve(centre, field=small_field)[1])
         - dipole(centre, solve(centre, field=-small_field)[1])) / (2 * small_field)

# ---------- periodic calculations ----------
u2 = (4 - math.sqrt(6.4)) / 12              # makes the sum of u_i^4 equal 3/5
special_dir = np.array([math.sqrt(u2), math.sqrt(u2), math.sqrt(1 - 2 * u2)])
assert abs(np.sum(special_dir**4) - 0.6) < 1e-12
directions = {"special": special_dir, "edge": np.array([0.0, 0.0, 1.0])}
result = {}
for L_ang in (10, 20):
    L = L_ang / BOHR
    c = 4 * np.pi / (3 * L**3)
    for name, u in directions.items():
        e_per = [solve(m, image_interaction(m, L, u))[0] for m in isolated]
        D = derivatives(e_per)
        x_per, k_per = minimum(D)
        result[L_ang, name] = dict(energy=D[0] - E[0], fixed=D[2] - E[2],
                                   relaxed=k_per - k_iso, dR=x_per - x_iso)
    result[L_ang, "formula"] = dict(
        energy=-c * p**2 / 2, fixed=-c * (dp**2 + p * ddp),
        relaxed=-c * (dp**2 + p * ddp - g / k * p * dp), dR=c * p * dp / k,
        c=c, energy_polar=-c * p**2 / 2 / (1 - c * alpha))

# ---------- tests ----------
big, law = result[20, "special"], result[20, "formula"]
small, small_law = result[10, "special"], result[10, "formula"]
assert abs(big["energy"] / law["energy"] - 1) < 5e-3
error_plain = abs(big["energy"] - law["energy"])
error_polar = abs(big["energy"] - law["energy_polar"])
assert error_polar < 0.2 * error_plain
assert abs(big["fixed"] / law["fixed"] - 1) < 0.01
assert abs(big["relaxed"] / law["relaxed"] - 1) < 0.02
assert abs(big["dR"] / law["dR"] - 1) < 0.02
assert abs(small["fixed"] / small_law["fixed"] - 1) < 0.10
# the fixed-length formula alone must fail for the relaxed force constant
assert abs(big["relaxed"] - law["fixed"]) > 0.5 * abs(big["relaxed"])
split = {s: result[s, "edge"]["fixed"] - result[s, "special"]["fixed"]
         for s in (10, 20)}
exponent = math.log2(abs(split[10] / split[20]))
assert split[10] * split[20] > 0 and abs(exponent - 5) < 0.3

# ---------- output ----------
print("LiF, RHF/6-31G* (spherical d functions), simple cubic cells")
print(f"quadratic kernel coefficient times L^3: {quadratic:.5f} (2pi/3 = {2*np.pi/3:.5f})")
print(f"l=4 kernel coefficient a: {quartic:.3f}")
print(f"isolated bond length R0: {(R0 + x_iso)*BOHR:.4f} angstrom")
print(f"force constant k: {k*K_UNIT:.4f} eV/angstrom^2")
print(f"third derivative g: {g*K_UNIT/BOHR:.3f} eV/angstrom^3")
print(f"dipole p: {p*BOHR:.4f} e angstrom (sign: positive from Li to F)")
print(f"dipole derivative p': {dp:.4f} e")
print(f"second derivative p'': {ddp/BOHR:.4f} e/angstrom")
print(f"axial polarizability volume: {alpha*BOHR**3:.4f} angstrom^3")
print(f"p'^2: {dp**2:.4f} e^2")
print(f"p p'': {p*ddp:.4f} e^2")
print(f"-(g/k) p p': {-g/k*p*dp:.4f} e^2")
print("special bond direction in cube frame: "
      + ", ".join(f"{v:.4f}" for v in special_dir))
for s in (10, 20):
    f = result[s, "formula"]
    print(f"--- L = {s} angstrom ---")
    print(f"4 pi/3V in energy units: {f['c']*K_UNIT:.6f} eV/(angstrom^2 e^2)")
    print(f"dipole energy, formula: {f['energy']*HARTREE:.7f} eV")
    print(f"dipole energy, formula with polarization: {f['energy_polar']*HARTREE:.7f} eV")
    print(f"image energy, computed, special: {result[s,'special']['energy']*HARTREE:.7f} eV")
    print(f"bond-length shift, formula: {f['dR']*BOHR:.6f} angstrom")
    print(f"bond-length shift, computed, special: {result[s,'special']['dR']*BOHR:.6f} angstrom")
    for kind in ("fixed", "relaxed"):
        print(f"dk {kind}, formula: {f[kind]*K_UNIT:.6f} eV/angstrom^2"
              f" = {f[kind]*K_UNIT*TO_N_PER_M:.5f} N/m")
        for name in directions:
            v = result[s, name][kind]
            print(f"dk {kind}, computed, {name}: {v*K_UNIT:.6f} eV/angstrom^2"
                  f" (ratio to formula {v/f[kind]:.4f})")
    freq = math.sqrt(1 + result[s, "special"]["relaxed"] / k_iso) - 1
    print(f"relaxed frequency shift, computed, special: {100*freq:.4f} percent")
print(f"decay exponent of orientation dependence: {exponent:.3f}")
print("PASS")
```

Running it gives:

```
LiF, RHF/6-31G* (spherical d functions), simple cubic cells
quadratic kernel coefficient times L^3: 2.09440 (2pi/3 = 2.09440)
l=4 kernel coefficient a: 7.769
isolated bond length R0: 1.5567 angstrom
force constant k: 20.5249 eV/angstrom^2
third derivative g: -115.402 eV/angstrom^3
dipole p: -1.2856 e angstrom (sign: positive from Li to F)
dipole derivative p': -0.8600 e
second derivative p'': -0.1255 e/angstrom
axial polarizability volume: 0.8186 angstrom^3
p'^2: 0.7396 e^2
p p'': 0.1614 e^2
-(g/k) p p': 6.2165 e^2
special bond direction in cube frame: 0.3500, 0.3500, 0.8689
--- L = 10 angstrom ---
4 pi/3V in energy units: 0.060317 eV/(angstrom^2 e^2)
dipole energy, formula: -0.0498459 eV
dipole energy, formula with polarization: -0.0500174 eV
image energy, computed, special: -0.0500191 eV
bond-length shift, formula: 0.003249 angstrom
bond-length shift, computed, special: 0.003306 angstrom
dk fixed, formula: -0.054347 eV/angstrom^2 = -0.87073 N/m
dk fixed, computed, special: -0.055100 eV/angstrom^2 (ratio to formula 1.0139)
dk fixed, computed, edge: -0.063746 eV/angstrom^2 (ratio to formula 1.1729)
dk relaxed, formula: -0.429310 eV/angstrom^2 = -6.87830 N/m
dk relaxed, computed, special: -0.433586 eV/angstrom^2 (ratio to formula 1.0100)
dk relaxed, computed, edge: -0.467784 eV/angstrom^2 (ratio to formula 1.0896)
relaxed frequency shift, computed, special: -1.0619 percent
--- L = 20 angstrom ---
4 pi/3V in energy units: 0.007540 eV/(angstrom^2 e^2)
dipole energy, formula: -0.0062307 eV
dipole energy, formula with polarization: -0.0062334 eV
image energy, computed, special: -0.0062334 eV
bond-length shift, formula: 0.000406 angstrom
bond-length shift, computed, special: 0.000407 angstrom
dk fixed, formula: -0.006793 eV/angstrom^2 = -0.10884 N/m
dk fixed, computed, special: -0.006805 eV/angstrom^2 (ratio to formula 1.0017)
dk fixed, computed, edge: -0.007068 eV/angstrom^2 (ratio to formula 1.0404)
dk relaxed, formula: -0.053664 eV/angstrom^2 = -0.85979 N/m
dk relaxed, computed, special: -0.053729 eV/angstrom^2 (ratio to formula 1.0012)
dk relaxed, computed, edge: -0.054767 eV/angstrom^2 (ratio to formula 1.0206)
relaxed frequency shift, computed, special: -0.1310 percent
decay exponent of orientation dependence: 5.041
PASS
```
